**Coulomb grid sums, screened images and the Madelung limit**

The program tests that the sum of $4\pi/(Q^2+\kappa^2)$ over all $\mathbf Q=\mathbf q+\mathbf G$, weighted by $1/\Omega$, minus its integral equals the image sum $S(\kappa)=\sum_{\mathbf R\ne0}e^{-\kappa R}/R$. Here $\Omega$ is the supercell volume, $\mathbf R$ are the supercell translations, $\kappa$ is the inverse screening length, and a common factor $e^{-\eta Q^2}$ regularizes sum and integral. It asserts that the regularized difference equals $e^{\eta\kappa^2}S$ within $10^{-9}$ Å$^{-1}$ for three values of $\eta$ on a cubic supercell and for one on a tetragonal supercell. Without the $\mathbf Q=0$ term, it asserts the approach to the Ewald value $v_M$, including the linear term in $\kappa$, for cubic, tetragonal and triclinic supercells. A separate sum of bare Coulomb potentials over $41^3$ neutral cubic cells, corrected for its average potential, is asserted to agree with $Lv_M$ within $10^{-4}$, where $L$ is the cube edge. The output gives a Madelung constant of 2.837297 for the cube and $e^2v_M=-2.0428$ eV for $L=20$ Å. For a Gaussian charge of width 1 Å on a $4\times4\times4$ grid, the Madelung correction reduces the error of the self-repulsion integral from −2.020 eV to 0.023 eV.

## Numerical verification

```python
# Result under test: for a uniform Brillouin-zone grid extended by all G,
#   (1/Omega) sum_Q 4 pi/(Q^2+kappa^2) - integral d^3q/(2 pi)^3 of the same
#   = S(kappa) = sum over images R != 0 of exp(-kappa R)/R,
# both sides of the difference being regularized by exp(-eta q^2), eta -> 0.
# Without the Q = 0 term the difference tends to the Madelung potential v_M
# of the Born-von Karman supercell as kappa -> 0.
# Omega: supercell volume; Q = q + G; R: supercell translations;
# kappa: inverse screening length; eta: regularizer (length squared).
# Lengths are in angstrom, energies in eV; e^2 is the Gaussian-unit e^2.
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import erfc

pi = np.pi
e2 = const.e / (4 * pi * const.epsilon_0) * 1e10  # eV angstrom


def folded_grid_squares(a, counts, eta):
    """Q^2 for Q = q + G, built from grid points q and vectors G."""
    g_max = int(np.ceil(7 / np.sqrt(eta) * a / (2 * pi))) + 1
    g = np.arange(-g_max, g_max + 1)
    axes = []
    for n in counts:
        q_fraction = np.arange(n) / n
        axes.append((q_fraction[:, None] + g[None, :]).ravel() * 2 * pi / a)
    x, y, z = axes
    return (x[:, None, None]**2 + y[None, :, None]**2
            + z[None, None, :]**2).ravel()


def regularized_integral(kappa, eta):
    """Integral over all q by radial quadrature."""
    def radial(q):
        return 2 / pi * q * q * np.exp(-eta * q * q) / (q * q + kappa**2)
    top = 8 / np.sqrt(eta)
    middle = min(5 * kappa, top / 2)
    low = quad(radial, 0, middle, epsabs=1e-13, epsrel=1e-12, limit=200)[0]
    high = quad(radial, middle, top, epsabs=1e-13, epsrel=1e-12, limit=200)[0]
    return low + high


def image_sum(cell, kappa):
    """Direct sum of exp(-kappa R)/R over R != 0."""
    inverse = np.linalg.inv(cell)
    reach = 32 / kappa
    m = [int(np.ceil(reach * np.linalg.norm(inverse[:, i]))) for i in range(3)]
    n2, n3 = np.meshgrid(np.arange(-m[1], m[1] + 1),
                         np.arange(-m[2], m[2] + 1), indexing="ij")
    plane = [n2 * cell[1, i] + n3 * cell[2, i] for i in range(3)]
    total = 0.0
    for n1 in range(-m[0], m[0] + 1):
        r = np.sqrt(sum((plane[i] + n1 * cell[0, i])**2 for i in range(3)))
        if n1 == 0:
            r = r[r > 1e-9]
        total += np.sum(np.exp(-kappa * r) / r)
    return total


def nonzero_squares(basis, m):
    """Squared lengths of nonzero lattice vectors with indices up to m."""
    n = np.arange(-m, m + 1)
    i, j, k = np.meshgrid(n, n, n, indexing="ij")
    squares = sum((i * basis[0, c] + j * basis[1, c] + k * basis[2, c])**2
                  for c in range(3)).ravel()
    return squares[squares > 1e-12]


def madelung(cell, scale=1.0):
    """Ewald value of v_M; scale changes the splitting parameter."""
    volume = abs(np.linalg.det(cell))
    eta = scale * volume**(2 / 3) / (4 * pi)
    q2 = nonzero_squares(2 * pi * np.linalg.inv(cell).T, 10)
    r = np.sqrt(nonzero_squares(cell, 10))
    return (4 * pi / volume * np.sum(np.exp(-eta * q2) / q2)
            + np.sum(erfc(r / (2 * np.sqrt(eta))) / r)
            - 4 * pi * eta / volume - 1 / np.sqrt(pi * eta))


def punctured_difference(cell, kappa):
    volume = abs(np.linalg.det(cell))
    return image_sum(cell, kappa) - 4 * pi / (volume * kappa**2)


def quadratic_remainder(cell, kappa):
    """(4 pi kappa^2/Omega) sum 1/(Q^2(Q^2+kappa^2)), with a tail integral."""
    volume = abs(np.linalg.det(cell))
    m = 60
    q_top = 2 * pi * m / np.max(np.linalg.norm(cell, axis=1))
    q2 = nonzero_squares(2 * pi * np.linalg.inv(cell).T, m)
    q2 = q2[q2 <= q_top**2]
    head = 4 * pi * kappa**2 / volume * np.sum(1 / (q2 * (q2 + kappa**2)))
    tail = 2 * kappa / pi * np.arctan(kappa / q_top)
    return head + tail


a = 5.0
counts = (4, 4, 4)
cell = np.diag([a * n for n in counts])
L = cell[0, 0]
volume = L**3
kappa = 0.1
print(f"cell edge a = {a:.1f} angstrom")
print(f"grid = {counts}, supercell edge L = {L:.1f} angstrom")
print(f"supercell volume = {volume:.0f} angstrom^3")
print(f"e^2 = {e2:.5f} eV angstrom")

# Grid sum minus integral against the direct image sum.
S = image_sum(cell, kappa)
print(f"kappa = {kappa:.2f} 1/angstrom, image sum S = {S:.8f} 1/angstrom")
print("eta [angstrom^2]; sum, integral, difference [1/angstrom]")
gaps = []
for eta in (4.0, 1.0, 0.25):
    q2 = folded_grid_squares(a, counts, eta)
    grid_sum = 4 * pi / volume * np.sum(np.exp(-eta * q2) / (q2 + kappa**2))
    integral = regularized_integral(kappa, eta)
    closed = (1 / np.sqrt(pi * eta)
              - kappa * np.exp(eta * kappa**2) * erfc(kappa * np.sqrt(eta)))
    difference = grid_sum - integral
    assert abs(integral - closed) < 1e-10
    assert abs(difference - np.exp(eta * kappa**2) * S) < 1e-9
    gaps.append(abs(difference - S))
    print(f"  {eta:.2f}  {grid_sum:.8f}  {integral:.8f}  {difference:.8f}")
assert gaps[0] > gaps[1] > gaps[2] and gaps[2] < 0.003 * S

# Madelung limit after removal of the Q = 0 term.
v_m = madelung(cell)
assert abs(v_m - madelung(cell, 1.7)) < 1e-11
print(f"Q=0 term at this kappa = {4*pi/(volume*kappa**2):.8f} 1/angstrom")
print(f"Madelung potential v_M = {v_m:.8f} 1/angstrom")
print(f"Madelung constant alpha = -L v_M = {-L*v_m:.6f}")
print(f"e^2 v_M = {e2*v_m:.5f} eV")
print("kappa, S, Q=0 term, D, D-v_M, remainder [all 1/angstrom]")
errors = []
for k in (0.2, 0.1, 0.05, 0.025, 0.0125):
    D = punctured_difference(cell, k)
    zero_term = 4 * pi / (volume * k**2)
    rest = quadratic_remainder(cell, k)
    assert abs(D - (v_m + k - rest)) < 1e-6
    errors.append(D - v_m)
    print(f"  {k:.4f} {D+zero_term:.6f} {zero_term:.6f} {D:.6f}"
          f" {D-v_m:.6f} {rest:.6f}")
assert all(x > y > 0 for x, y in zip(errors, errors[1:]))
assert abs(errors[-1] / 0.0125 - 1) < 0.05

# Bare Coulomb sum over a finite cube of neutral cells, unit edge.
m = 20
bare = np.sum(1 / np.sqrt(nonzero_squares(np.eye(3), m)))
x, w = np.polynomial.legendre.leggauss(40)
x, w = x / 2, w / 2
face = np.sum(w[:, None] * w[None, :]
              / np.sqrt(0.25 + x[:, None]**2 + x[None, :]**2))
unit_background = 1.5 * face  # integral of 1/r over the unit cube
cluster = bare - (2 * m + 1)**2 * unit_background
second_moment = -3 * np.sum(w * x**2)
average = -2 * pi / 3 * second_moment
assert abs(cluster - average - L * v_m) < 1e-4
print(f"cube of {2*m+1}^3 neutral cells: L*potential = {cluster:.6f}")
print(f"L*average potential = {average:.6f}")
print(f"L*(potential - average) = {cluster-average:.6f}")

# Other supercell shapes.
flat_counts = (4, 4, 2)
flat = np.diag([a * n for n in flat_counts])
flat_volume = np.linalg.det(flat)
q2 = folded_grid_squares(a, flat_counts, 1.0)
flat_difference = (4 * pi / flat_volume
                   * np.sum(np.exp(-q2) / (q2 + kappa**2))
                   - regularized_integral(kappa, 1.0))
flat_S = image_sum(flat, kappa)
assert abs(flat_difference - np.exp(kappa**2) * flat_S) < 1e-9
skew = np.array([[12.0, 0, 0], [3.0, 14.0, 0], [2.0, -4.0, 16.0]])
for shape in (flat, skew):
    predicted = madelung(shape) + 0.05 - quadratic_remainder(shape, 0.05)
    assert abs(punctured_difference(shape, 0.05) - predicted) < 2e-6
v_flat = madelung(flat)
print(f"grid {flat_counts}: v_M = {v_flat:.8f} 1/angstrom")
print(f"grid {flat_counts}: -Omega^(1/3) v_M ="
      f" {-flat_volume**(1/3)*v_flat:.6f}")

# Self-repulsion integral of a Gaussian charge, Q = 0 omitted.
width = 1.0
eta = width**2
exact = e2 * quad(lambda q: 2 / pi * np.exp(-eta * q * q), 0, np.inf)[0]
print(f"Gaussian width = {width:.1f} angstrom, integral = {exact:.5f} eV")
print("n per axis; sum, error, error after correction, 4 pi eta e^2/Omega [eV]")
raw_errors, corrected_errors = [], []
for n in (2, 4, 8):
    q2 = folded_grid_squares(a, (n, n, n), eta)
    q2 = q2[q2 > 1e-12]
    omega = (n * a)**3
    value = e2 * 4 * pi / omega * np.sum(np.exp(-eta * q2) / q2)
    raw = value - exact
    corrected = raw - e2 * madelung(np.eye(3) * n * a)
    predicted = e2 * 4 * pi * eta / omega
    assert abs(corrected - predicted) < 1e-8
    raw_errors.append(raw)
    corrected_errors.append(corrected)
    print(f"  {n}  {value:.5f}  {raw:.5f}  {corrected:.6f}  {predicted:.6f}")
assert abs(raw_errors[1] / raw_errors[2] - 2) < 0.05
assert abs(corrected_errors[1] / corrected_errors[2] - 8) < 1e-3

print("tests ok")
```

Output:

```
cell edge a = 5.0 angstrom
grid = (4, 4, 4), supercell edge L = 20.0 angstrom
supercell volume = 8000 angstrom^3
e^2 = 14.39965 eV angstrom
kappa = 0.10 1/angstrom, image sum S = 0.08982274 1/angstrom
eta [angstrom^2]; sum, integral, difference [1/angstrom]
  4.00  0.29468132  0.20119284  0.09348848
  1.00  0.56526936  0.47454389  0.09072547
  0.25  1.12382774  1.03378016  0.09004758
Q=0 term at this kappa = 0.15707963 1/angstrom
Madelung potential v_M = -0.14186487 1/angstrom
Madelung constant alpha = -L v_M = 2.837297
e^2 v_M = -2.04280 eV
kappa, S, Q=0 term, D, D-v_M, remainder [all 1/angstrom]
  0.2000 0.007359 0.039270 -0.031911 0.109954 0.090046
  0.1000 0.089823 0.157080 -0.067257 0.074608 0.025392
  0.0500 0.529873 0.628319 -0.098446 0.043419 0.006581
  0.0250 2.394748 2.513274 -0.118526 0.023339 0.001661
  0.0125 9.923315 10.053096 -0.129781 0.012084 0.000416
cube of 41^3 neutral cells: L*potential = -2.313714
L*average potential = 0.523599
L*(potential - average) = -2.837313
grid (4, 4, 2): v_M = -0.14666149 1/angstrom
grid (4, 4, 2): -Omega^(1/3) v_M = 2.328106
Gaussian width = 1.0 angstrom, integral = 8.12413 eV
n per axis; sum, error, error after correction, 4 pi eta e^2/Omega [eV]
  2  4.21947  -3.90466  0.180951  0.180951
  4  6.10395  -2.02018  0.022619  0.022619
  8  7.10556  -1.01857  0.002827  0.002827
tests ok
```
